# Film profiles from complex neutron reflection by the Gelfand–Levitan–Marchenko equation: a program that tests the result

```python
# RESULT UNDER TEST: a real film potential V(z) on 0<z<L, without bound states,
# follows from its complex reflection amplitude r(k) through
#   K(z,y) + R(z+y) + int_{-y}^{z} K(z,y')R(y+y')dy' = 0,  V = 2 dK(z,z)/dz,
#   R(x) = (1/pi) int_0^inf Re[r(k) exp(-ikx)] dk.
# z: depth (nm); k: normal wavenumber in the surrounding medium (1/nm); Q = 2k;
# V = 4 pi (rho - rho_medium); rho: scattering-length density (SLD).
# SLD values are held in units of 1e-4 nm^-2.  Incident wave: exp(+ikz).
import numpy as np
from scipy.constants import nano
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import hankel, eigh_tridiagonal

RHO_SI, RHO_CU = 2.1, 6.5          # rough SLD values, 1e-4 nm^-2
THICK, DEPTH_MAX = 40.0, 44.0      # film thickness and reconstructed depth, nm
EDGE_FRONT, EDGE_BACK = 4.0, 8.0   # graded edge widths, nm
SEAM, SEAM_HALF, VOID = 24.0, 4.0, 0.25
UNIT = 4 * np.pi * 1e-4            # V in nm^-2 per SLD unit
DZ = 0.025                         # slab thickness of the forward solver, nm
DK, K_FULL = 0.005, 5.0
k = (np.arange(int(round(K_FULL / DK))) + 0.5) * DK
z_mid = (np.arange(int(round(DEPTH_MAX / DZ))) + 0.5) * DZ


def ramp(u):
    return 0.5 * (1 - np.cos(np.pi * np.clip(u, 0, 1)))


def sld(z, void=VOID):
    edge = ramp(z / EDGE_FRONT) * ramp((THICK - z) / EDGE_BACK)
    u = np.clip((z - SEAM) / SEAM_HALF, -1, 1)
    porous = void * np.cos(np.pi * u / 2) ** 2
    return RHO_SI + edge * (RHO_CU * (1 - porous) - RHO_SI)


def potential(z, void=VOID):
    return UNIT * (sld(z, void) - RHO_SI)


def reflect(v_slabs, kk):
    """Reflection amplitude by marching back from the transmitted wave."""
    psi, dpsi = np.ones(len(kk), complex), 1j * kk
    for v in v_slabs[::-1]:
        q = np.sqrt(kk**2 - v + 0j)
        c, s = np.cos(q * DZ), np.sin(q * DZ)
        psi, dpsi = c * psi - s / q * dpsi, q * s * psi + c * dpsi
    return (1j * kk * psi - dpsi) / (1j * kk * psi + dpsi)


def left_solution(v_slabs, kk, stride):
    """f(z,k), equal to exp(-ikz) before the film, stored every stride slabs."""
    f, df = np.ones(len(kk), complex), -1j * kk
    stored = [f]
    for i, v in enumerate(v_slabs, 1):
        q = np.sqrt(kk**2 - v + 0j)
        c, s = np.cos(q * DZ), np.sin(q * DZ)
        f, df = c * f + s / q * df, -q * s * f + c * df
        if i % stride == 0:
            stored.append(f)
    return np.array(stored)


def kernel(r, kk, x):
    return DK / np.pi * np.real(np.exp(-1j * np.outer(x, kk)) @ r)


def glm_system(R, h, n):
    """Kernel matrix and trapezoid weights at depth n*h, y = -z ... z."""
    c = np.concatenate([np.zeros(2 * n), R[:2 * n + 1]])
    c[2 * n] *= 0.5                # lower end of the integration range
    A = hankel(c[:2 * n + 1], c[2 * n:])
    A[0, 2 * n] = 0.0              # range of zero length
    w = np.full(2 * n + 1, h)
    w[-1] = h / 2
    return A, w


def glm_row(R, h, n):
    A, w = glm_system(R, h, n)
    return np.linalg.solve(np.eye(2 * n + 1) + A * w, -R[:2 * n + 1])


def invert_kernel(R, h):
    n_max = int(round(DEPTH_MAX / h))
    diag = np.array([glm_row(R, h, n)[-1] for n in range(n_max + 1)])
    return diag, 2 * np.gradient(diag, h, edge_order=2)


def grid_x(h):
    return h * np.arange(2 * int(round(DEPTH_MAX / h)) + 1)


def invert(r, kk, h):
    diag, v = invert_kernel(kernel(r, kk, grid_x(h)), h)
    return diag, RHO_SI + v / UNIT


def rms(a):
    return float(np.sqrt(np.mean(np.abs(a) ** 2)))


# ---- synthetic data, checked against an ODE integrator
v_true = potential(z_mid)
r = reflect(v_true, k)
ode_err = 0.0
for i in (5, 30, 200):
    kk = k[i]
    sol = solve_ivp(lambda z, y: [y[1], (potential(z) - kk**2) * y[0]],
                    [THICK, 0], np.array([1, 1j * kk], complex),
                    method="DOP853", rtol=1e-10, atol=1e-12, max_step=0.5)
    p, dp = sol.y[:, -1]
    ode_err = max(ode_err, abs((1j*kk*p - dp) / (1j*kk*p + dp) - r[i]))
assert ode_err < 1e-5

# ---- causality, and locality in depth (profiles differ only below 20 nm)
H = 0.25
x = grid_x(H)
R = kernel(r, k, x)
R_peak = np.max(np.abs(R))
acausal = np.max(np.abs(kernel(r, k, -np.arange(1.0, 60.0)))) / R_peak
change = np.abs(kernel(reflect(potential(z_mid, 0.0), k), k, x) - R) / R_peak
early = np.max(change[x <= 2 * (SEAM - SEAM_HALF) - 1])
late = np.max(change[(x > 45) & (x < 56)])
assert acausal < 1e-4 and early < 1e-4 and late > 1e-2

# ---- reconstruction on two grids
z = H * np.arange(int(round(DEPTH_MAX / H)) + 1)
diag, rho = invert(r, k, H)
z2 = 2 * H * np.arange(int(round(DEPTH_MAX / (2 * H))) + 1)
_, rho2 = invert(r, k, 2 * H)
err, err2 = rms(rho - sld(z)), rms(rho2 - sld(z2))
err_max = np.max(np.abs(rho - sld(z)))
assert err_max < 0.05 and 3.0 < err2 / err < 5.0
half_area = 0.5 * np.sum(v_true) * DZ
assert abs(diag[-1] - half_area) < 5e-3 * half_area
born = RHO_SI - 2 * np.gradient(R[::2], H, edge_order=2) / UNIT
err_born = rms(born - sld(z))
assert err_born > 10 * err

# ---- representation of f by K at one depth, and positivity of the operator
f_all = left_solution(v_true, k, int(round(H / DZ)))
n30 = int(round(30 / H))
row = glm_row(R, H, n30)
y = H * np.arange(-n30, n30 + 1)
wy = np.full(len(y), H)
wy[[0, -1]] = H / 2
rep_err = 0.0
for i in (5, 30, 100):
    f_rep = np.exp(-1j * k[i] * 30) + np.sum(wy * row * np.exp(-1j * k[i] * y))
    rep_err = max(rep_err, abs(f_rep / f_all[n30, i] - 1))
assert rep_err < 1e-2
A, w = glm_system(R, H, int(round(THICK / H)))
sw = np.sqrt(w)
eig_min = np.linalg.eigvalsh(np.eye(len(w)) + sw[:, None] * A * sw)[0]
assert eig_min > 0


# ---- forward verification of a recovered profile
def forward_mismatch(rho_rec, n_k):
    v = UNIT * (np.interp(z_mid, z, rho_rec) - RHO_SI)
    return np.max(np.abs(reflect(v, k[:n_k]) - r[:n_k]))


fwd = forward_mismatch(rho, len(k))
assert fwd < 5e-3

# ---- finite Q range
cut_rows = []
for q_max in (1.0, 2.0, 3.0):
    n_k = int(round(q_max / 2 / DK))
    _, rho_c = invert(r[:n_k], k[:n_k], H)
    cut_rows.append((q_max, rms(rho_c - sld(z)), forward_mismatch(rho_c, n_k)))
assert cut_rows[0][1] > cut_rows[1][1] > cut_rows[2][1]
rho_band, kb, rb = rho_c, k[:n_k], r[:n_k]      # band up to Q = 3 nm^-1

# ---- noise: first-order response of K(z,z), then one full noisy inversion.
# Noise is not causal; the inversion never uses its transform at x<0, so the
# part of f^2 that belongs to x<0 (self-convolution of K) is taken out.
NOISE = 1e-3
rng = np.random.default_rng(7)
dr = NOISE * (rng.standard_normal(n_k) + 1j * rng.standard_normal(n_k))
f_squared = f_all[:, :n_k] ** 2
response = f_squared.copy()
phase = np.exp(1j * np.outer(x, kb))            # exp(-ikx) at negative x
for n in range(1, len(z)):
    K_row = glm_row(R, H, n)
    negative = H * np.convolve(K_row, K_row)[:2 * n + 1][::-1]
    negative[0] *= 0.5                          # end point x = 0
    response[n] -= H * (negative @ phase[:2 * n + 1])
dK_formula = -DK / np.pi * np.real(response @ dr)
dK_uncut = -DK / np.pi * np.real(f_squared @ dr)
small = 0.01
r_small = r.copy()
r_small[:n_k] += small * dr
dK_glm = (invert(r_small, k, H)[0] - diag) / small
dK_peak = np.max(np.abs(dK_glm))
lin_err = np.max(np.abs(dK_glm - dK_formula)) / dK_peak
uncut_err = np.max(np.abs(dK_glm - dK_uncut)) / dK_peak
assert lin_err < 0.05 < uncut_err
power = np.abs(np.gradient(response, H, axis=0, edge_order=2)) ** 2
sd = 2 * DK / np.pi * NOISE / UNIT * np.sqrt(power.sum(axis=1))
noise_change = rms(invert(rb + dr, kb, H)[1] - rho_band)
assert 0.5 < noise_change / rms(sd) < 2.0
low = kb < np.sqrt(UNIT * (RHO_CU - RHO_SI))
share = power[:, low].sum(axis=1) / power.sum(axis=1)
i5, i35 = int(round(5 / H)), int(round(35 / H))
assert share[i35] > share[i5]

# ---- missing low-Q data, resolution, absorption
K_GAP = 0.03
keep = kb > K_GAP
gap_zero = rms(invert(np.where(keep, rb, 0), kb, H)[1] - rho_band)
kp, rp = kb[keep], rb[keep]
fill = CubicSpline(np.concatenate([-kp[::-1], [0], kp]),
                   np.concatenate([rp[::-1].conj(), [-1], rp]))
gap_fill = rms(invert(np.where(keep, rb, fill(kb)), kb, H)[1] - rho_band)
assert gap_fill < gap_zero
RES = 0.01
dense = CubicSpline(np.concatenate([-k[::-1], k]),
                    np.concatenate([r[::-1].conj(), r]))
gx, gw = np.polynomial.hermite.hermgauss(15)
smeared = sum(wt * dense(kb * (1 + RES * np.sqrt(2) * g))
              for g, wt in zip(gx, gw)) / np.sqrt(np.pi)
res_change = rms(invert(smeared, kb, H)[1] - rho_band)
WAVELENGTH, N_CU, SIGMA_BARN = 0.5, 85.0, 10.0     # nm, nm^-3, barn (rough)
sigma_nm2 = SIGMA_BARN * 1e-28 / nano**2
rho_im = N_CU * sigma_nm2 / (2 * WAVELENGTH) / 1e-4
copper_part = (sld(z_mid) - RHO_SI) / (RHO_CU - RHO_SI)
r_abs = reflect(v_true - 1j * UNIT * rho_im * copper_part, kb)
abs_change = rms(invert(r_abs, kb, H)[1] - rho_band)

# ---- what a bound state does: the same film with reversed contrast
r_well = reflect(-v_true, k)
hb = 0.1
zb = np.arange(-150, THICK + 150, hb)
levels = eigh_tridiagonal(2 / hb**2 - potential(zb),
                          np.full(len(zb) - 1, -1 / hb**2), select="v",
                          select_range=(-1.0, 0.0), eigvals_only=True)
assert len(levels) == 1
kappa = np.sqrt(-levels[0])
tail = kernel(r_well, k, np.array([-10.0, -30.0]))
kappa_tail = np.log(tail[0] / tail[1]) / 20
assert abs(kappa_tail / kappa - 1) < 1e-2
R_well = kernel(r_well, k, x)
scale = np.max(v_true)
bad = rms(invert_kernel(R_well, H)[1] + potential(z)) / scale
R_cured = R_well - R_well[0] * np.exp(kappa * x)
good = rms(invert_kernel(R_cured, H)[1] + potential(z)) / scale
assert bad > 0.3 and good < 0.05

# ---- printed results
U = "1e-4 nm^-2"
k_c = np.sqrt(UNIT * (RHO_CU - RHO_SI))
print(f"SLD of silicon, copper (rough): {RHO_SI}, {RHO_CU} {U}")
print(f"film thickness {THICK} nm; edges {EDGE_FRONT}, {EDGE_BACK} nm")
print(f"seam centre {SEAM} nm, half-width {SEAM_HALF} nm, void {VOID}")
print(f"critical Q of copper in silicon: {2*k_c:.4f} nm^-1")
print(f"data: Q spacing {2*DK} nm^-1, Q up to {2*K_FULL} nm^-1")
print(f"depth step {H} nm; largest system {2*len(z)-1} unknowns")
print(f"forward slabs vs ODE, max |dr|: {ode_err:.1e}")
for i in (5, 30, 100, 200):
    print(f"Q={2*k[i]:.3f} nm^-1: r = {r[i].real:+.5f} {r[i].imag:+.5f} i")
print(f"max |R|: {R_peak:.4f} nm^-1; at x<0, relative: {acausal:.1e}")
print(f"seam removed, relative change of R: x<=39 nm {early:.1e}")
print(f"seam removed, relative change of R: 45<x<56 nm {late:.3f}")
print(f"K(z,z) at 44 nm: {diag[-1]:.5f}; half area {half_area:.5f} nm^-1")
print(f"f from K vs f from marching, relative: {rep_err:.1e}")
print(f"smallest eigenvalue of 1+R at 40 nm: {eig_min:.4f}")
print(f"depth (nm), true SLD, recovered SLD, weak-scattering SLD ({U})")
for d in (2, 5, 10, 15, 20, 24, 28, 34, 38, 42):
    i = int(round(d / H))
    print(f"  {d:3d}  {sld(z)[i]:.4f}  {rho[i]:.4f}  {born[i]:.4f}")
print(f"rms SLD error, step 0.5 nm: {err2:.5f}; 0.25 nm: {err:.5f} {U}")
print(f"error ratio {err2/err:.2f}; max error at 0.25 nm {err_max:.4f} {U}")
print(f"rms error of weak-scattering formula: {err_born:.3f} {U}")
print(f"forward check of recovered profile, max |dr|: {fwd:.1e}")
for q_max, e, m in cut_rows:
    print(f"Q cut {q_max} nm^-1: rms error {e:.4f} {U}, in-band |dr| {m:.1e}")
angle = np.degrees(np.arcsin(3.0 * WAVELENGTH / (4 * np.pi)))
print(f"Q=3 nm^-1 at wavelength {WAVELENGTH} nm: angle {angle:.2f} deg")
print("rms SLD changes below are relative to the Q<=3 nm^-1 result")
print(f"Q<{2*K_GAP} nm^-1 set to zero: {gap_zero:.4f} {U}")
print(f"Q<{2*K_GAP} nm^-1 filled by spline: {gap_fill:.5f} {U}")
print(f"Q resolution {100*RES:.0f} % (std. dev.): {res_change:.4f} {U}")
print(f"noise {NOISE} per part of r: {noise_change:.4f} {U}")
print(f"noise formula, SLD std. dev. at 5 nm {sd[i5]:.4f}, "
      f"35 nm {sd[i35]:.4f} {U}")
print(f"noise variance from below critical Q: 5 nm {share[i5]:.4f}, "
      f"35 nm {share[i35]:.4f}")
print(f"error formula vs inversion, relative: {lin_err:.1e}; "
      f"without causal cut {uncut_err:.2f}")
print(f"copper: {N_CU} nm^-3, {SIGMA_BARN} barn; Im SLD {rho_im:.1e} {U}")
print(f"absorption neglected: {abs_change:.1e} {U}")
print(f"reversed contrast: kappa {kappa:.5f}, from R(x<0) "
      f"{kappa_tail:.5f} nm^-1")
print(f"its rms V error / max V: uncorrected {bad:.3f}, corrected {good:.4f}")
print("all tests passed")
```

It prints:

```
SLD of silicon, copper (rough): 2.1, 6.5 1e-4 nm^-2
film thickness 40.0 nm; edges 4.0, 8.0 nm
seam centre 24.0 nm, half-width 4.0 nm, void 0.25
critical Q of copper in silicon: 0.1487 nm^-1
data: Q spacing 0.01 nm^-1, Q up to 10.0 nm^-1
depth step 0.25 nm; largest system 353 unknowns
forward slabs vs ODE, max |dr|: 2.8e-07
Q=0.055 nm^-1: r = -0.63128 -0.76280 i
Q=0.305 nm^-1: r = +0.10446 +0.08242 i
Q=1.005 nm^-1: r = +0.00103 +0.00478 i
Q=2.005 nm^-1: r = -0.00017 -0.00007 i
max |R|: 0.0267 nm^-1; at x<0, relative: 1.3e-06
seam removed, relative change of R: x<=39 nm 5.4e-07
seam removed, relative change of R: 45<x<56 nm 0.077
K(z,z) at 44 nm: 0.08991; half area 0.08991 nm^-1
f from K vs f from marching, relative: 1.9e-04
smallest eigenvalue of 1+R at 40 nm: 0.1174
depth (nm), true SLD, recovered SLD, weak-scattering SLD (1e-4 nm^-2)
    2  4.3000  4.3000  4.2966
    5  6.5000  6.5000  6.2827
   10  6.5000  6.5000  5.0527
   15  6.5000  6.5000  3.1199
   20  6.5000  6.4973  1.1058
   24  4.8750  4.8801  -1.0819
   28  6.5000  6.4971  0.2216
   34  5.8556  5.8525  -0.9053
   38  2.7444  2.7465  -1.2514
   42  2.1000  2.1000  1.8216
rms SLD error, step 0.5 nm: 0.01731; 0.25 nm: 0.00397 1e-4 nm^-2
error ratio 4.36; max error at 0.25 nm 0.0262 1e-4 nm^-2
rms error of weak-scattering formula: 4.343 1e-4 nm^-2
forward check of recovered profile, max |dr|: 1.7e-04
Q cut 1.0 nm^-1: rms error 0.1423 1e-4 nm^-2, in-band |dr| 7.2e-03
Q cut 2.0 nm^-1: rms error 0.0124 1e-4 nm^-2, in-band |dr| 3.5e-04
Q cut 3.0 nm^-1: rms error 0.0064 1e-4 nm^-2, in-band |dr| 1.8e-04
Q=3 nm^-1 at wavelength 0.5 nm: angle 6.86 deg
rms SLD changes below are relative to the Q<=3 nm^-1 result
Q<0.06 nm^-1 set to zero: 3.9838 1e-4 nm^-2
Q<0.06 nm^-1 filled by spline: 0.00848 1e-4 nm^-2
Q resolution 1 % (std. dev.): 0.0107 1e-4 nm^-2
noise 0.001 per part of r: 0.0677 1e-4 nm^-2
noise formula, SLD std. dev. at 5 nm 0.0718, 35 nm 0.0767 1e-4 nm^-2
noise variance from below critical Q: 5 nm 0.0002, 35 nm 0.1194
error formula vs inversion, relative: 3.5e-04; without causal cut 0.16
copper: 85.0 nm^-3, 10.0 barn; Im SLD 8.5e-04 1e-4 nm^-2
absorption neglected: 5.2e-03 1e-4 nm^-2
reversed contrast: kappa 0.05340, from R(x<0) 0.05340 nm^-1
its rms V error / max V: uncorrected 0.855, corrected 0.0009
all tests passed
```
